Oxygen vacancies needed in 2 nm alumina to dope a channel

A 2 nm film of amorphous aluminium oxide can supply 1×10¹³ electrons per cm² to a two-dimensional channel if about 5 in 10,000 of its oxygen sites are vacant. This assumes that each vacancy gives two electrons and that all of them reach the channel. The fraction is then about half of one site per thousand. The second assumption decides whether the figure applies to a given film, and it depends on the energy of the vacancy level.

**The estimate on an envelope**

At two electrons per vacancy, 1×10¹³ electrons per cm² need 5×10¹² vacancies per cm².

Neighbouring oxygen atoms in the oxide are roughly 0.27 nm apart. If they are pictured on a cubic grid, one layer holds 1/(0.27 nm)² ≈ 14 sites per nm², or 1.4×10¹⁵ per cm². A 2 nm film has 2/0.27 ≈ 7.4 such layers, and so about 1×10¹⁶ oxygen sites per cm². The vacant fraction is

f ≈ 5×10¹² / 1×10¹⁶ = 5×10⁻⁴.

The fraction is small because even a very thin film holds about a thousand times more oxygen atoms than the channel needs electrons.

**Why a vacancy has two electrons to give**

In the ionic picture each aluminium atom gives up three electrons and each oxygen atom takes two. Let a film have N_Al aluminium atoms and N_s oxygen sites, of which N_vac are empty because neutral oxygen atoms were removed. The electrons given up but not taken number

N_surplus = 3N_Al − 2(N_s − N_vac).

The full compound has N_s = (3/2)N_Al, so 3N_Al = 2N_s. The first two terms cancel, and

N_surplus = 2N_vac.

Two is therefore the largest number that a vacancy can donate in this picture. Charge counting does not say whether the electrons leave the vacancy. That is a question of energy, treated below.

**The fraction from the mass density**

Let n be the electron density wanted in the channel, q the number of electrons given per vacancy and t the film thickness. With vacancies spread evenly, their volume density N_v satisfies q N_v t = n, so

N_v = n/(q t) = 10¹³ cm⁻² / (2 × 2×10⁻⁷ cm) = 2.5×10¹⁹ cm⁻³.

The density of oxygen sites follows from the mass density ρ. One cm³ contains ρ/M moles of Al₂O₃, where M = 101.96 g/mol, and each formula unit has three oxygen atoms. With N_A the Avogadro constant,

N_O = 3ρN_A/M.

A rough density for an amorphous film is 3.0 g/cm³, which gives N_O = 5.32×10²² cm⁻³. The fraction of all oxygen sites that must be vacant is

f = N_v/N_O = nM/(3 q t ρ N_A) = 4.7×10⁻⁴,

or one site in about 2100. The envelope value agrees because a cubic grid with this N_O has a spacing of 0.27 nm.

Take one vacant site per thousand, f = 10⁻³, as a limit. The formula shows how much room there is below it. In each case below, the other inputs are held fixed.

- Crystalline alumina, at roughly 3.98 g/cm³, has more sites, and f falls to 3.5×10⁻⁴.
- The density would have to drop to 1.41 g/cm³, less than half the value used, for f to reach 10⁻³.
- With one electron per vacancy f doubles to 9.4×10⁻⁴, just inside the limit.
- If only a share η of the released electrons reaches the channel, f becomes 4.7×10⁻⁴/η. It stays below 10⁻³ for η above 0.47.
- If only the vacancies within a depth d of the channel donate, the fraction needed there is 4.7×10⁻⁴ × t/d. It reaches 10⁻³ at d = 0.94 nm.

The last two cases are the important ones, since nothing so far ensures that donation is complete.

**How the transferred charge opposes further transfer**

An electron leaves a vacancy for the channel if this lowers its energy. Each transfer leaves positive charge in the film and adds negative charge to the channel. The resulting field pulls electrons back towards the film.

Let z measure distance into the oxide from its surface facing the channel. The film occupies 0 < z < t, and the channel charge −en per area lies in a plane at z = −s. Suppose first that donation is complete, so that the film has the uniform charge density en/t. Film and channel together are neutral, and no gate is present, so the field beyond the film is zero. Gauss's law in the film is

ε₀ε_r dE/dz = en/t, with E(t) = 0.

Integrating from z to t gives

E(z) = −F(1 − z/t), F = en/(ε₀ε_r).

The minus sign means that the field points towards the channel. The electrostatic potential φ obeys dφ/dz = −E, so its rise across the film is

φ(t) − φ(0) = F ∫₀ᵗ (1 − z/t) dz = F(t − t/2) = Ft/2.

The factor one half arises because the field falls linearly to zero. Between the channel plane and the oxide there is no charge, so the field there is constant and the potential rises by ens/(ε₀ε_s), where ε_s is an effective permittivity for that space.

For numbers, take a monolayer MoS₂ channel with rough values ε_r = 8, s = 0.5 nm and ε_s = 4. Then F = 2.26 MV/cm, which is 0.226 V per nm, and

Ft/2 = 0.226 V/nm × 2 nm / 2 = 0.226 V.

The rise across the spacing is also 0.226 V. The two are equal because t/(2ε_r) and s/ε_s are both 0.125 nm for these parameters. An electron has energy −eφ, so a vacancy at the far side of the film is lowered by 0.452 eV relative to the channel.

The interface field is 0.28 of a rough breakdown field of 8 MV/cm, so the donated charge does not by itself bring the film to breakdown.

**How far the channel fills**

The electrons must also find room in the channel band. For a parabolic band of effective mass m, the states per area with energy below E, for one spin and one valley, number k²/(4π) = mE/(2πħ²). With two spins and two valleys the density of states is constant:

g = 4m/(2πħ²).

For m equal to 0.5 electron masses, g = 4.18×10¹⁴ per eV per cm². With the Fermi level μ measured from the band edge,

n = g ∫₀^∞ dE / (1 + exp[(E − μ)/kT]) = g kT ln[1 + exp(μ/kT)].

The integral follows from the antiderivative −kT ln[1 + exp(−(E − μ)/kT)], which vanishes at the upper limit. Solving for μ,

μ = kT ln[exp(n/(g kT)) − 1].

At 300 K, kT = 0.0259 eV and n/(g kT) = 0.93, so μ = 0.011 eV. Band filling costs little here compared with the electrostatic shift.

**The condition for complete donation**

Let E_d be the energy of the vacancy level above the channel band edge before any charge moves. After the transfer, the level at the far side lies above the Fermi level by

E_d − 0.452 eV − 0.011 eV = E_d − 0.463 eV.

Complete donation needs this to be several kT. With these parameters and evenly spread charge, the simple count thus holds for E_d above about 0.55 eV.

**The opposite limit: a low vacancy level**

If E_d is well below 0.463 eV, the far vacancies keep most of their electrons. A simple picture is a sharp edge: every vacancy down to a depth w is empty and every deeper one is full. The charge en is then spread over w instead of t. The field at the interface is still F, since it depends on the total charge alone, and the potential rises by Fw/2 within the donating layer. The edge lies where the vacancy level meets the Fermi level:

E_d − 0.226 eV − eFw/2 = μ.

Solving for the depth,

w = 2(E_d − 0.226 eV − μ)/(eF).

The film must now supply all its electrons from this layer, so

f = n/(q w N_O) = 4.7×10⁻⁴ × t/w.

For E_d = 0.3 eV, the bracket is 0.063 eV, w is 0.56 nm and f is 1.7×10⁻³. For E_d = 0.4 eV, w is 1.44 nm and f is 6.5×10⁻⁴.

In this sharp-edge picture a thicker film does not help, because the added vacancies lie beyond w and stay full. As E_d falls towards 0.237 eV, w shrinks to zero and f grows without bound. Below that energy the sharp-edge picture allows no vacancy density that would give the channel 1×10¹³ electrons per cm².

**Between the limits**

At room temperature the edge is not sharp. Treat the two electrons of a vacancy as independent, each with the same level E_d + U(z), where U = −eφ is the electron's electrostatic energy, set to zero at the channel. Each electron is present with the Fermi probability p = 1/(1 + exp[(E_d + U − μ)/kT]). The mean number donated is

2(1 − p) = 2/(1 + exp[−(E_d + U − μ)/kT]).

Poisson's equation for U then reads

d²U/dz² = (e²N_v/(ε₀ε_r)) × 2/(1 + exp[−(E_d + U − μ)/kT]).

The sign is positive because U = −eφ and the charge is positive. At the oxide surface U = −0.226 eV and dU/dz = −eF. At the far side dU/dz = 0. These are three conditions on a second-order equation, and the third fixes N_v. The equation was integrated numerically from z = 0, and N_v was adjusted until the slope vanished at z = t. With n held at 1×10¹³ cm⁻², the vacancy fractions N_v/N_O are:

- E_d = 0.3 eV: 1.69×10⁻³
- E_d = 0.4 eV: 7.0×10⁻⁴
- E_d = 0.5 eV: 5.0×10⁻⁴
- E_d = 0.6 eV: 4.7×10⁻⁴
- E_d = 0.7 eV: 4.7×10⁻⁴

The upper levels reproduce the simple count. At 0.5 eV the far vacancies lie only about 0.04 eV above the Fermi level and keep some of their electrons, so the film needs about 5 percent more vacancies than the count gives. At 0.4 eV the sharp-edge value is 7 percent below the numerical one. At 0.3 eV the two nearly coincide, but the sharp-edge picture omits the thermal spread of the occupation, and this one agreement does not measure its accuracy.

The need passes one site per thousand when E_d drops to 0.35 eV. The sharp-edge formula puts this point at w = 0.94 nm, hence at E_d = 0.226 + 0.011 + 0.226 × 0.94/2 ≈ 0.34 eV. The claim "below one per thousand" therefore survives some incomplete donation, but not a vacancy level close to the channel band edge. These numbers assume one level for both electrons. If the two leave as a pair, they hardly change. If the second electron is bound more tightly than the first, they do: for two levels 0.5 eV apart with a mean of 0.6 eV, f is 7.3×10⁻⁴ instead of 4.7×10⁻⁴.

**What the smooth model leaves out**

The model spreads the vacancy charge evenly in the plane. In fact, at 5×10¹² vacancies per cm², each vacancy has on average a square of side 1/√(5×10¹² cm⁻²) = 4.5 nm to itself, which is wider than the film is thick. A doubly charged neighbour at that distance L shifts an electron's energy by

2e²/(4πε₀ε_r L) = 0.08 eV,

if screening by the channel is ignored and the oxide is treated as filling all space. This is about three times kT. If the vacancies are placed at random, the nearest neighbour is on average only half as far away in the plane, about 2.2 nm, and at that distance the shift is twice as large. Screening by the channel reduces this nearest-neighbour shift to about 0.1 eV, but several neighbours contribute. With point charges placed at random above a screening channel and vacuum above the film, the levels scatter about the smooth profile by about 0.2 eV. In that picture the threshold falls from 0.35 to about 0.25 eV, because vacancies far from charged neighbours have higher levels than the smooth profile gives. A vacancy's own image charges, left out in both pictures, raise its level by some hundredths of an eV near the channel and can lower it by a few tenths of an eV near a free outer surface. The threshold is thus uncertain by about a tenth of an eV. The threshold also depends on the assumed spacing s: each 0.1 nm added to s raises it by 0.045 eV, the extra potential energy across the spacing. Once donation is complete, the count depends only on the number of vacancies. Their positions do affect whether it is complete: a vacancy with close charged neighbours has a lowered level and may keep electrons, so complete donation needs an E_d above the 0.55 eV of the smooth model. With randomly placed point charges at f = 4.7×10⁻⁴, the channel receives about 94 percent of the simple count at E_d = 0.6 eV and about 96 percent at 0.7 eV.

The number itself varies in a small device. A channel 20 nm by 20 nm has 20 vacancies above it on average. If they are placed independently at random, the relative fluctuation is 1/√20 = 0.22. If donation is complete, two nominally equal devices of this size would then differ noticeably in doping. If it is incomplete, the smooth model gives a smaller variation, because each transferred electron opposes further transfer.

The electrons must also be able to cross the oxide. Inside a barrier of height B the wave function falls as exp(−κx), with κ = √(2m_tB)/ħ, and the escape probability per attempt falls roughly as exp(−2κx). Take a rough conduction-band offset of 3 eV between oxide and channel, a vacancy level at E_d = 0.7 eV and a rough tunnelling mass m_t of 0.3 electron masses. Then B = 2.3 eV and κ = 4.26 nm⁻¹. For the longest path, 2.0 + 0.5 = 2.5 nm, and a round attempt rate of 10¹³ per second, the escape time is

exp(2 × 4.26 × 2.5)/(10¹³ s⁻¹) ≈ 2×10⁻⁴ s.

This is only a rough figure, because the tunnelling mass enters the exponent: 0.2 electron masses would give about 4×10⁻⁶ s, and 0.5 about 0.09 s. The oxide's decay constant was also used over the whole path, and the effect of the transferred charge on the barrier was left out. Including that effect and lowering the vacancy level to 0.35 eV would lengthen these times by a factor of about five for the lightest mass and twelve for the heaviest, to about a second in that case. At 0.35 eV the far vacancies also lie about 0.03 eV below the channel band edge, so their electrons need thermal energy of order kT to find a channel state. This suggests that tunnelling alone does not keep a 2 nm film from the equilibrium assumed above. Rearrangement of the atoms around a vacancy, which can slow the release of its electrons, is not included. For a mass of 0.3 electron masses, each further nanometre multiplies the time by exp(8.5), about 5000, so the assumption weakens quickly in thicker films.

**Beside a real device**

Oxygen-deficient oxide layers are used to add electrons to MoS₂ transistors, and a 2 nm alumina film is a realistic thickness for a seed layer. The density, permittivity and mass used here are rough typical values. The vacancy level is not: it was scanned because it varies with the local structure of an amorphous film and is not settled by this model. Charge traps in the oxide can also take up electrons, and negative fixed charge offsets part of the positive charge of the vacancies. If the channel loses half of the released electrons in these ways, f rises to 9.4×10⁻⁴.

A metal gate placed directly on the film can matter more. Consider a charged sheet at depth z, with channel and gate held at equal electrostatic potential. The potential rise from either side to the sheet must be the same, so the charges σ_c on the channel and σ_g on the gate obey

σ_c(z/ε_r + s/ε_s) = σ_g(t − z)/ε_r.

The channel's share is therefore

σ_c/(σ_c + σ_g) = [(t − z)/ε_r] / (t/ε_r + s/ε_s).

Averaged over an evenly charged film, t − z becomes t/2, and the share is 0.125/(0.25 + 0.125) = 1/3. At equal potentials and with complete donation, the fraction needed thus triples to 1.4×10⁻³, above one per thousand. In a real device the gate's work function and bias make the two potentials differ. As long as donation stays complete, each 0.1 V by which the gate potential is higher adds ε₀ × 0.1 V/[e(t/ε_r + s/ε_s)] ≈ 1.5×10¹² electrons per cm² to the channel and lowers the fraction needed. A lower gate potential does the reverse. With a low vacancy level the gain is smaller, because the vacancies take back some of their electrons. A thicker insulator between film and gate increases the gate's distance and returns most of the charge to the channel. The estimate of 5×10⁻⁴ thus belongs to a film with no close gate, few competing traps and a vacancy level well above the channel band edge.

Numerical values quoted here were computed with a short program.
